# Heavy holes with light in-plane mass in (001) quantum wells

**Q.** My (001) well confines heavy holes in its lowest subband, yet the diagonal Luttinger Hamiltonian gives them a lighter in-plane mass than the light holes. How can a heavy hole be the lighter one?

**A.** "Heavy" and "light" name the mass along the growth axis $z$, which sets the confinement energy. The mass in the plane is a different component of an anisotropic mass, and the orbitals show why it goes the other way.

I count hole energy upward from the valence-band edge. The edge is built from $p$-like orbitals $X,Y,Z$. To second order in $\mathbf k$, cubic symmetry allows three constants, written here through $\gamma_1,\gamma_2,\gamma_3$. In units of $\hbar^2/2m_0$,

$$h_{ii}=(\gamma_1-2\gamma_2)k^2+6\gamma_2k_i^2,\qquad h_{ij}=6\gamma_3k_ik_j\quad(i\ne j).$$

An orbital thus has inverse mass $\gamma_1+4\gamma_2$ along its own axis and $\gamma_1-2\gamma_2$ across it. I assume $\gamma_2>0$ and $\gamma_1>2\gamma_2$, so an orbital is light along its axis and heavy across it.

Spin-orbit coupling puts the $j=3/2$ states at the edge:

$$|\tfrac32\rangle=-\tfrac{1}{\sqrt2}(X+iY)\uparrow,\qquad |\tfrac12\rangle=\sqrt{\tfrac23}\,Z\uparrow-\tfrac1{\sqrt6}(X+iY)\downarrow,$$

and their time-reversed partners. In $|\tfrac32\rangle$ the $XY$ cross terms are $i h_{XY}-i h_{YX}=0$. In $|\tfrac12\rangle$ the two parts have opposite spin and do not interfere. The diagonal elements are therefore weighted averages, with $k_\parallel^2=k_x^2+k_y^2$:

$$H_{hh}=\tfrac12(h_{XX}+h_{YY})=(\gamma_1-2\gamma_2)k_z^2+(\gamma_1+\gamma_2)k_\parallel^2,$$

$$H_{lh}=\tfrac23h_{ZZ}+\tfrac16(h_{XX}+h_{YY})=(\gamma_1+2\gamma_2)k_z^2+(\gamma_1-\gamma_2)k_\parallel^2.$$

The heavy state has no $Z$ orbital, so motion along $z$ is across both of its orbitals: heavy. Motion along $x$ is along the axis of one of them: light. The light state is two-thirds $Z$, which gives the opposite.

There is also a sum rule. For each orbital the inverse masses along the three axes add to $(\gamma_1+4\gamma_2)+2(\gamma_1-2\gamma_2)=3\gamma_1$, so any weighted average does too. A diagonal state that is heavier than average along $z$ must be lighter than average in the plane.

**Q.** Can you put numbers on that?

**A.** Take round parameters in the rough regime of a GaAs hole channel: $\gamma=(7,2,3)$ and a hard-wall well of width $L=10$ nm. The diagonal masses are

- heavy: $1/(7-4)=0.333\,m_0$ along $z$, $1/(7+2)=0.111\,m_0$ in the plane;
- light: $1/(7+4)=0.091\,m_0$ along $z$, $1/(7-2)=0.200\,m_0$ in the plane.

Hard walls replace $k_z^2$ by $(n\pi/L)^2$. With $E_0=\hbar^2\pi^2/(2m_0L^2)=3.76$ meV, $a=\gamma_1-2\gamma_2=3$ and $b=\gamma_1+2\gamma_2=11$, the levels are $an^2E_0$ and $bn^2E_0$: HH1 at 11.3, LH1 at 41.4 and HH2 at 45.1 meV.

**Q.** Are those in-plane masses what a measurement near $k=0$ should find?

**A.** No. The off-diagonal elements change the mass already at order $k^2$. From the states above,

$$\langle\tfrac32|H|\tfrac12\rangle=-\tfrac1{\sqrt3}(h_{XZ}-ih_{YZ})=-2\sqrt3\,\gamma_3(k_x-ik_y)k_z,$$

$$\langle\tfrac32|H|{-\tfrac12}\rangle=-\tfrac{1}{2\sqrt3}(h_{XX}-h_{YY}-2ih_{XY})=-\sqrt3\,[\gamma_2(k_x^2-k_y^2)-2i\gamma_3k_xk_y].$$

The second element is quadratic in the in-plane $k$, so its second-order energy begins at $k^4$. The first is linear in $k$, so its second-order energy is a mass correction.

In the well $k_z=-i\,d/dz$. Writing $\sin A\cos B=\frac12[\sin(A+B)+\sin(A-B)]$, and using $\int_0^L\sin(p\pi z/L)\,dz=2L/(p\pi)$ for odd $p$ and zero for even $p$,

$$\langle n|\tfrac{d}{dz}|m\rangle=\frac{2m}{L}\left[\frac1{n+m}+\frac1{n-m}\right]=\frac{2m}{L}\,\frac{2n}{n^2-m^2}=\frac{4nm}{L(n^2-m^2)}$$

for $n+m$ odd, and zero otherwise. HH1 therefore couples to LH2, LH4 and so on, and LH1 to HH2, HH4 and so on.

For HH1 the squared coupling is $(\hbar^2/2m_0)^2\,12\gamma_3^2k^2\cdot16m^2/[L^2(m^2-1)^2]$ and the energy denominator is $(a-bm^2)E_0$. Since $E_0$ contains $\pi^2/L^2$, the width cancels:

$$\frac{m_0}{m_{HH1}}=\gamma_1+\gamma_2+\frac{192\gamma_3^2}{\pi^2}\sum_{m=2,4,\dots}\frac{m^2}{(m^2-1)^2(a-bm^2)}.$$

Every term is negative, because LH2 and the higher levels lie above HH1 and push it down as $k$ grows. Mixing makes HH1 heavier. The correction contains $k_x^2+k_y^2$ alone, so at this order it is the same in all in-plane directions.

**Q.** Can the sum be done in closed form?

**A.** Yes. Put $r^2=a/b$ and take out $1/b$. With $C=r^2/(1-r^2)^2$ and $B=-1/(1-r^2)$, partial fractions give

$$\frac{m^2}{(m^2-1)^2(r^2-m^2)}=\frac{C}{m^2-1}+\frac{B}{(m^2-1)^2}+\frac{C}{r^2-m^2}.$$

Three sums over even $m$ are needed.

1. $\sum\frac1{m^2-1}=\frac12\sum\left[\frac1{m-1}-\frac1{m+1}\right]=\frac12$, by telescoping.
2. Squaring the same bracket, $\sum\frac1{(m^2-1)^2}=\frac14\left[\frac{\pi^2}8+\left(\frac{\pi^2}8-1\right)-1\right]=\frac{\pi^2}{16}-\frac12$, where $\pi^2/8$ is the sum of inverse odd squares.
3. The expansion $\pi\cot\pi x=\frac1x+\sum_{j\ge1}\frac{2x}{x^2-j^2}$ at $x=r/2$, $m=2j$, gives $\sum\frac1{r^2-m^2}=\frac{\pi}{4r}\cot\frac{\pi r}2-\frac1{2r^2}$.

The terms without $\pi$ cancel: $\frac C2-\frac B2-\frac C{2r^2}=\frac{r^2+(1-r^2)-1}{2(1-r^2)^2}=0$. What remains is

$$\frac1b\left[-\frac{\pi^2}{16(1-r^2)}+\frac{\pi r\cot(\pi r/2)}{4(1-r^2)^2}\right].$$

Multiply by $192\gamma_3^2/\pi^2$ and use $b(1-r^2)=b-a=4\gamma_2$ and $rb=\sqrt{ab}$:

$$\frac{m_0}{m_{HH1}}=\gamma_1+\gamma_2-\frac{3\gamma_3^2}{\gamma_2}+\frac{3\gamma_3^2\sqrt{ab}}{\pi\gamma_2^2}\cot\left(\frac\pi2\sqrt{\frac ab}\right).$$

For LH1 the coupling is the same and $a,b$ change places. Then $b-a$ changes sign in the first correction, while its square in the second does not:

$$\frac{m_0}{m_{LH1}}=\gamma_1-\gamma_2+\frac{3\gamma_3^2}{\gamma_2}+\frac{3\gamma_3^2\sqrt{ab}}{\pi\gamma_2^2}\cot\left(\frac\pi2\sqrt{\frac ba}\right).$$

For the example,

$$\frac{m_0}{m_{HH1}}=9-13.5+11.5=7.0,\qquad \frac{m_0}{m_{LH1}}=5+13.5-91.7=-73.2.$$

Direct diagonalization of the four-band well gives the same 7.009 and $-73.23$. The HH1 mass rises from 0.111 to $0.143\,m_0$. The LH1 mass is $-0.014\,m_0$.

**Q.** A negative mass for the light hole? What does it mean?

**A.** The LH1 hole energy falls as $k$ increases from zero, so the group velocity points against $\mathbf k$. The cause is HH2, just above LH1. Its term in the sum is

$$\frac{192\gamma_3^2}{\pi^2}\,\frac{4/9}{b-4a}=\frac{77.8}{11-12}=-77.8.$$

With HH2 removed from the basis, LH1 has $m_0/m=4.6$, close to the diagonal value 5. At $b=4a$ the two levels coincide and the formula diverges; nondegenerate perturbation theory has then failed.

Even here its range is short. With $\varepsilon=\hbar^2k^2/2m_0$, the squared LH1–HH2 coupling is $77.8\,E_0\varepsilon$ and the separation is $E_0$. The expansion needs $4\times77.8\,\varepsilon/E_0\ll1$, or $k\ll(\pi/L)/17.6\approx0.02$ nm$^{-1}$. The full calculation along [100] puts the LH1 minimum near $k=0.195$ nm$^{-1}$, 10 meV below its value at $k=0$.

So "the heavy hole is lighter than the light hole" compares diagonal masses. After mixing, HH1 is still light in the plane, but in this well LH1 has no positive band-edge mass to compare it with.

**Q.** If HH1 starts higher in mobility terms, with the smaller mass, its energy rises faster. Should it not cross LH1?

**A.** A small mass does not by itself fix the mobility, but the diagonal energies do cross. Setting $aE_0+(\gamma_1+\gamma_2)\varepsilon=bE_0+(\gamma_1-\gamma_2)\varepsilon$ gives $2\gamma_2\varepsilon=4\gamma_2E_0$, so $\varepsilon=2E_0$ and $k=\sqrt2\,\pi/L=0.444$ nm$^{-1}$.

Now keep HH1 and LH1 alone, along [100]. The linear coupling vanishes because $\langle1|k_z|1\rangle=0$; the quadratic one is $\sqrt3\,\gamma_2\varepsilon$ in size. The two-level separation is

$$\sqrt{(4\gamma_2E_0-2\gamma_2\varepsilon)^2+4\cdot3\gamma_2^2\varepsilon^2}=2\gamma_2\sqrt{(2E_0-\varepsilon)^2+3\varepsilon^2}.$$

Its minimum follows from $-2(2E_0-\varepsilon)+6\varepsilon=0$, or $\varepsilon=E_0/2$, and equals $2\sqrt3\,\gamma_2E_0=26.1$ meV, against 30.1 meV at $k=0$. In this pair model the crossing is gone. The full LH1 curve also feels HH2, so 26 meV is not the separation in the full well. There the two curves still do not cross for $k$ up to 0.8 nm$^{-1}$, but along [100] their separation is smallest at the upper end of that range, where it is about 10 meV.

**Q.** How long does HH1 stay light as I fill the band?

**A.** Not long. Along [100] the mass $\hbar^2k/(dE/dk)$ is 0.145, 0.153, 0.240 and $0.944\,m_0$ at $k=0.05$, 0.10, 0.20 and 0.30 nm$^{-1}$. For a sheet density $p=5\times10^{11}$ cm$^{-2}$ and a circular Fermi line, $k_F=\sqrt{2\pi p}=0.177$ nm$^{-1}$. There the mass is $0.199\,m_0$ along [100] and $0.292\,m_0$ along [110], so the circle is an approximation. Along [110] HH1 flattens sooner: its mass is $0.44\,m_0$ at $k=0.20$ nm$^{-1}$, and at 0.30 nm$^{-1}$ its slope is slightly negative. At $k_F=0.177$ nm$^{-1}$ along [100], the light-hole content of HH1 is 5.8 %.

At large $k$ the four-band model has a simple limit. A state in the well is a superposition of bulk waves with the same in-plane $\mathbf k$, so HH1 cannot lie below the lowest bulk energy at that $\mathbf k$. Along [100] this floor is $2.36\,\varepsilon$; at $k=4.71$ nm$^{-1}$ HH1 has come down to $2.375\,\varepsilon$, far from the diagonal $9\,\varepsilon$. This $k$ only displays the limit of the model: the energy there is about 2 eV, far beyond the range in which four bands describe a real crystal. The light in-plane mass belongs to small $k$.

**Q.** Does the argument carry over to wide-gap cubic crystals?

**A.** Fully only if the spin-orbit splitting $\Delta$ is much larger than the confinement splitting $4\gamma_2E_0$. The split-off state $[Z\uparrow+(X+iY)\downarrow]/\sqrt3$ also contains $Z$. At in-plane $k=0$ and $n=1$ its energy is $\gamma_1E_0+\Delta$, and its coupling to LH1 is

$$\frac{\sqrt2}3\left[(\gamma_1+4\gamma_2)-(\gamma_1-2\gamma_2)\right]E_0=2\sqrt2\,\gamma_2E_0.$$

The lower root of this two-level problem is

$$E_{LH1}=(\gamma_1+\gamma_2)E_0+\frac\Delta2-\sqrt{\left(\gamma_2E_0-\frac\Delta2\right)^2+8\gamma_2^2E_0^2}.$$

For $\Delta\to\infty$ it returns to $bE_0$. For $\Delta\to0$ it becomes $(\gamma_1+\gamma_2-3\gamma_2)E_0=aE_0$: LH1 merges with HH1, and the two names lose their meaning.

Take $\gamma=(2.7,0.8,1.1)$ and $\Delta=20$ meV, roughly the regime of cubic GaN, with $L$ still 10 nm. Then $4\gamma_2E_0/\Delta=0.60$, which is not small. Including the split-off band moves LH1 from 16.2 to 12.1 meV and its $m_0/m$ from $-103$ to $-1.5$. The first value is so large because, with four bands, HH2 at $4aE_0=4.4E_0$ almost coincides with LH1 at $bE_0=4.3E_0$; the split-off band moves LH1 away from it. For HH1, $m_0/m$ barely changes, from 2.82 to 2.79; its diagonal value is 3.5. The LH1 values depend strongly on the inputs: with $\gamma=(2.70,0.76,1.11)$ and $\Delta=17$ meV they become $-19.5$ and $-0.26$, while HH1 gives 2.75 and 2.72.

**Q.** Which of your GaAs-like numbers would survive in a real channel?

**A.** The HH1 result is fairly robust and the LH1 value is not. Even the sign of the LH1 mass depends on the input. In the four-band hard-wall well, $\gamma=(6.98,2.06,2.93)$ gives $m_0/m=7.17$ for HH1 and $-214$ for LH1, while $\gamma=(6.85,2.1,2.9)$, for which $b>4a$ and HH2 lies below LH1, gives 7.11 and $+166$. The changes below are made one at a time from the hard-wall, four-band well.

- Split-off band at $\Delta=340$ meV: $m_0/m$ is 6.99 for HH1 and $-48$ for LH1.
- Barriers of 150 meV, with the same $\gamma$ values inside them: 6.0 and $-8.4$. The HH1 mass becomes $0.166\,m_0$.
- Band bending from the holes, doped equally on both sides, with the hole density fixed at the flat-well HH1 shape: 7.1 and $-185$; a self-consistent density moves the second value to about $-182$. The bending is highest at mid-well, where HH2 has a node, so to first order HH2 drops towards LH1.
- One-sided doping, reduced to a uniform tilt of 35 meV across the well: 6.9 and $-61$, averaged over the two spin branches. The tilt leaves out the curvature of the bending, which hardly changes HH1 but roughly doubles the LH1 value.
- Light-hole band raised by 50 meV, as in-plane compression can do: 7.5 and $+10.7$. LH1 now lies above HH2, which pushes it up.

Finite barriers are thus the largest correction to HH1 in this list, about 14 % of its inverse mass. Coupling to the conduction band is left out.

Temperature matters as well. At 300 K, $k_BT=25.9$ meV exceeds the 7.4 meV along [100], or 6.5 meV along [110], that HH1 rises up to the circular $k_F$, so the holes are not confined to the light part of the band. Where HH1 has risen by $k_BT$, its mass is $0.49\,m_0$ along [100] and about $0.8\,m_0$ along [110]. The band-edge mass is a fair guide at low temperature and low density, not for a room-temperature transistor. Hexagonal crystals, such as the wurtzite form of GaN, need a different valence-band Hamiltonian. The remaining values are in the numerical output.

## Computed values

```
Inputs: gammas (7.0, 2.0, 3.0), width 10.0 nm, split-off 340 meV
hbar^2/2m0 = 38.100 meV nm^2; E0 = 3.760 meV
Z-orbital content: heavy 0.000, light 0.667
Diagonal m0/m along z: heavy 3.00, light 11.00
Diagonal m0/m in plane: heavy 9.00, light 5.00
Diagonal mass along z: heavy 0.3333, light 0.0909 m0
Diagonal mass in plane: heavy 0.1111, light 0.2000 m0
Levels: HH1 11.28, LH1 41.36, HH2 45.12 meV
Mixed m0/m, formula: HH1 7.009, LH1 -73.23
Mixed m0/m, diagonalization: HH1 7.009, LH1 -73.23
Mixed mass: HH1 0.1427, LH1 -0.0137 m0
HH2 term in LH1 m0/m: -77.81; LH1 m0/m without HH2: 4.58
LH1 minimum: k = 0.195 1/nm, 10.05 meV below k=0
Diagonal HH1-LH1 crossing at k = 0.444 1/nm
Pair-only separation: k=0 30.08 meV, minimum 26.05 meV at k = 0.222 1/nm
Large k = 4.71 1/nm: HH1 E/(hbar^2 k^2/2m0) = 2.375, bulk floor 2.359
HH1 mass hbar^2 k/(dE/dk) at k = 0.05 1/nm [100]: 0.145 m0
HH1 mass hbar^2 k/(dE/dk) at k = 0.10 1/nm [100]: 0.153 m0
HH1 mass hbar^2 k/(dE/dk) at k = 0.20 1/nm [100]: 0.240 m0
HH1 mass hbar^2 k/(dE/dk) at k = 0.30 1/nm [100]: 0.944 m0
Sheet density 5.0e+11 cm^-2: circular k_F = 0.177 1/nm
HH1 mass at k_F: [100] 0.199, [110] 0.292 m0
HH1 light-hole content at k_F [100]: 5.8 %
HH1 energy at k_F above k=0 [100]: 7.37 meV
kT at 300 K = 25.85 meV; exp(-(LH1-HH1)/kT) = 0.312
HH1 reaches kT at k = 0.556 1/nm [100], mass there 0.491 m0
Neglected effects: HH1 meV, LH1 meV, HH1 m0/m, LH1 m0/m
  four bands, hard walls: 11.28, 41.36, 7.01, -73.23
  with split-off band: 11.28, 39.98, 6.99, -47.85
  barrier 150 meV: 8.16, 22.92, 6.04, -8.43
  symmetric doping: 10.97, 41.09, 7.12, -185.24
  one-sided doping: 10.14, 41.05, 6.86, -61.10
  light band raised 50 meV: 11.28, 91.36, 7.48, 10.71
Relative permittivity 13; full sheet field 0.0696 MV/cm
Symmetric bending height 12.23 meV; one-sided mean tilt 34.80 meV
Wide-gap set: gammas (2.7, 0.8, 1.1), split-off 20 meV, width 10.0 nm
  four bands: HH1 4.14, LH1 16.17 meV; m0/m HH1 2.82, LH1 -102.76
  six bands: HH1 4.14, LH1 12.15 meV; m0/m HH1 2.79, LH1 -1.53
4 g2 E0 / split-off: main set 0.088, wide-gap set 0.602
```
